**Transverse effective charge in the bond-orbital model of zincblende**

The program tests e_T* = 4α_p − ΔZ + (8/3)α_p(1 − α_p²), the transverse charge of the cation in units of e. Here α_p = V3/√(V2² + V3²) is the bond polarity, V2 ∝ d⁻² is the covalent energy at bond length d, V3 is half the cation-minus-anion hybrid energy, and ΔZ is 1 for III-V and 2 for II-VI compounds. It asserts that the formula agrees with finite displacements of four numerically diagonalized bonds, and with a k-space linear-response calculation in which only the coupling within each bond is kept. Further assertions cover the inverse-square and transverse response of V2, hydrogenic levels, the LDA virial identity, the position of the maximum, and the gap, isotropy and mesh convergence of the full sp³ crystal. With LDA atomic levels and a common bond length of 2.4 Å, the mean charges are 1.37 for four III-V compounds and 1.54 for two II-VI compounds, below the rough measured size of 2. The full sp³ crystal restores both the s–p splitting on each atom and the remaining couplings between neighbouring atoms. Together they lower the static charge by 0.30 to 0.35 but change the transverse charge by at most 7 per cent of its bond-orbital value. This small net change is a cancellation, not a sign that each effect is small: for GaAs the splitting alone would lower the transverse charge from 1.27 to about 0.8, and the added couplings alone would raise it to about 1.8. The program does not compute these two separate cases. The rough measured size is an input for comparison and is not tested.

## Check in Python

```python
"""Transverse effective charge in the bond-orbital model of zincblende.

Result under test, for the cation and in units of e:
    eT = 4*p - dZ + (8/3)*p*(1 - p**2),   p = V3/sqrt(V2**2 + V3**2)
p: bond polarity; V2: covalent energy, proportional to 1/d**2;
V3: half the cation-minus-anion hybrid energy, held fixed;
dZ: 1 for III-V and 2 for II-VI; d: bond length.
Independent roads: displaced two-level bonds, and k-space linear response.
Atomic levels: nonrelativistic spin-unpolarized LDA, spherical atoms.
Energies are in eV and lengths in angstrom, except inside the atomic solver,
which uses hartree and bohr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from pyscf.dft import libxc

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HBAR2_OVER_M = HARTREE * BOHR**2
BOND_LENGTH = 2.4
ETA = {"ss": -1.32, "sp": 1.42, "pp_sigma": 2.22, "pp_pi": -0.63}
DIRECTIONS = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def static_charge(p, dZ):
    return 4 * p - dZ


def transfer_charge(p):
    return 8 / 3 * p * (1 - p**2)


def transverse_charge(p, dZ):
    return static_charge(p, dZ) + transfer_charge(p)


# ---------- spherical LDA atoms in a Gaussian radial basis ----------
log_r = np.linspace(np.log(1e-6), np.log(60.0), 1800)
r = np.exp(log_r)
weights = r * (log_r[1] - log_r[0])
exponents = 0.01 * 2.0 ** np.arange(26)


def radial_basis(l):
    """Return r times the radial functions, their overlap and kinetic matrix.

    The kinetic operator acts directly on each Gaussian, so the integrand
    vanishes at the nucleus and the grid loses nothing there.
    """
    a = exponents[:, None]
    u = r ** (l + 1) * np.exp(-a * r**2)
    u /= np.sqrt((u**2 * weights).sum(axis=1))[:, None]
    kinetic_u = ((2 * l + 3) * a - 2 * a**2 * r**2) * u
    overlap = (u * weights) @ u.T
    kinetic = (u * weights) @ kinetic_u.T
    return u, overlap, (kinetic + kinetic.T) / 2


BASIS = [radial_basis(l) for l in range(3)]


def radial_states(l, potential):
    u, overlap, kinetic = BASIS[l]
    energies, vectors = eigh(kinetic + (u * weights * potential) @ u.T, overlap)
    return energies, vectors.T @ u


def solve_atom(Z, occupations):
    """Return valence s and p levels (eV) and the relative virial error.

    Under uniform scaling of the density the Coulomb energy is linear, while
    the LDA energy has the derivative 3 * integral of n * (vxc - exc).
    """
    potential = -(1 + (Z - 1) * np.exp(-r * Z ** (1 / 3))) / r
    for _ in range(400):
        density = np.zeros_like(r)
        band_energy = 0.0
        levels = []
        for l, occ in enumerate(occupations):
            energies, orbitals = radial_states(l, potential)
            levels.append(energies[len(occ) - 1])
            for n, number in enumerate(occ):
                density += number * orbitals[n] ** 2
                band_energy += number * energies[n]
        inner = cumulative_trapezoid(density * r, log_r, initial=0)
        outer = cumulative_trapezoid(density, log_r, initial=0)
        hartree = inner / r + outer[-1] - outer
        rho = density / (4 * np.pi * r**2)
        exc, vxc = libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[:2]
        exc = np.asarray(exc).ravel()
        vxc = np.asarray(vxc[0]).ravel()
        new_potential = -Z / r + hartree + vxc
        error = np.max(np.abs(r * (new_potential - potential)))
        if error < 1e-6:
            break
        potential = potential + 0.3 * (new_potential - potential)
    assert error < 1e-6, "atomic self-consistency"
    kinetic = band_energy - np.sum(weights * density * potential)
    coulomb = np.sum(weights * density * (-Z / r + hartree / 2))
    xc_scaling = 3 * np.sum(weights * density * (vxc - exc))
    virial_error = abs(2 * kinetic + coulomb + xc_scaling) / kinetic
    return levels[0] * HARTREE, levels[1] * HARTREE, virial_error


# The radial solver must reproduce hydrogenic levels for a bare nucleus.
for l in range(3):
    lowest = radial_states(l, -30 / r)[0][0]
    hydrogenic = -(30**2) / (2 * (l + 1) ** 2)
    assert abs(lowest / hydrogenic - 1) < 1e-4, (l, lowest, hydrogenic)

ATOMS = {
    "Al": (13, [[2, 2, 2], [6, 1]]),
    "P": (15, [[2, 2, 2], [6, 3]]),
    "S": (16, [[2, 2, 2], [6, 4]]),
    "Zn": (30, [[2, 2, 2, 2], [6, 6, 0], [10]]),
    "Ga": (31, [[2, 2, 2, 2], [6, 6, 1], [10]]),
    "As": (33, [[2, 2, 2, 2], [6, 6, 3], [10]]),
    "Se": (34, [[2, 2, 2, 2], [6, 6, 4], [10]]),
}
LEVELS = {}
for symbol, (Z, occupations) in ATOMS.items():
    level_s, level_p, virial_error = solve_atom(Z, occupations)
    assert virial_error < 2e-4, ("virial identity", symbol, virial_error)
    LEVELS[symbol] = (level_s, level_p)


def hybrid_energy(symbol):
    return (LEVELS[symbol][0] + 3 * LEVELS[symbol][1]) / 4


# ---------- hopping matrices, from cation to anion orbitals ----------
def slater_koster(i, bond):
    length = np.linalg.norm(bond)
    n = bond / length
    block = np.empty((4, 4))
    block[0, 0] = ETA["ss"]
    block[0, 1:] = ETA["sp"] * n
    block[1:, 0] = -ETA["sp"] * n
    block[1:, 1:] = (ETA["pp_sigma"] - ETA["pp_pi"]) * np.outer(n, n)
    block[1:, 1:] += ETA["pp_pi"] * np.eye(3)
    return block * HBAR2_OVER_M / length**2


def hybrids(i):
    cation = np.r_[1, np.sqrt(3) * DIRECTIONS[i]] / 2
    anion = np.r_[1, -np.sqrt(3) * DIRECTIONS[i]] / 2
    return cation, anion


def covalent_energy(length):
    cation, anion = hybrids(0)
    return -cation @ slater_koster(0, length * DIRECTIONS[0]) @ anion


V2 = covalent_energy(BOND_LENGTH)


def bond_only(i, bond):
    """Only the two hybrids of one bond are coupled."""
    cation, anion = hybrids(i)
    strength = V2 * BOND_LENGTH**2 / (bond @ bond)
    return -strength * np.outer(cation, anion)


# With fixed hybrids V2 responds to stretching with power -2, and not to
# a transverse displacement in first order.
cation_h, anion_h = hybrids(0)
step = 1e-4
transverse = np.array([1, -1, 0]) / np.sqrt(2)
slopes = []
for direction in (DIRECTIONS[0], transverse):
    ends = [-cation_h @ slater_koster(0, BOND_LENGTH * DIRECTIONS[0]
            + sign * step * direction) @ anion_h for sign in (1, -1)]
    slopes.append((ends[0] - ends[1]) / (2 * step) * BOND_LENGTH / V2)
assert abs(slopes[0] + 2) < 1e-6 and abs(slopes[1]) < 1e-6


# ---------- road one: finite displacement of four bonds ----------
def anion_weight(V3, covalent):
    vectors = np.linalg.eigh([[V3, -covalent], [-covalent, -V3]])[1]
    return vectors[1, 0] ** 2


def cell_dipole(displacement, V3, dZ):
    dipole = (4 - dZ) * displacement
    for n in DIRECTIONS:
        anion_position = BOND_LENGTH * n
        length = np.linalg.norm(anion_position - displacement)
        weight = anion_weight(V3, V2 * (BOND_LENGTH / length) ** 2)
        dipole = dipole - 2 * ((1 - weight) * displacement
                               + weight * anion_position)
    return dipole


largest_bond_error = 0.0
test_direction = np.array([0.6, 0.0, 0.8])
for p in (0.1, 0.35, 0.6, 0.9):
    V3 = V2 * p / np.sqrt(1 - p**2)
    for dZ in (1, 2):
        change = (cell_dipole(step * test_direction, V3, dZ)
                  - cell_dipole(-step * test_direction, V3, dZ)) / (2 * step)
        difference = change - transverse_charge(p, dZ) * test_direction
        largest_bond_error = max(largest_bond_error, np.abs(difference).max())
assert largest_bond_error < 1e-6


# ---------- road two: linear response of the periodic crystal ----------
def crystal_charge(block, cation_levels, anion_levels, dZ, mesh):
    """Return cation charge tensor, cation static charge and band gap."""
    bonds = BOND_LENGTH * DIRECTIONS
    lattice = 2 * BOND_LENGTH / np.sqrt(3) * (np.ones((3, 3)) - np.eye(3))
    reciprocal = 2 * np.pi * np.linalg.inv(lattice).T
    points = (np.arange(mesh) + 0.5) / mesh
    fractions = np.array(np.meshgrid(points, points, points)).reshape(3, -1).T
    k = fractions @ reciprocal

    def assemble(coefficients, matrices):
        H = np.zeros((len(coefficients), 8, 8), complex)
        H[:, :4, 4:] = np.einsum("ki,iab->kab", coefficients, matrices)
        return H + H.conj().transpose(0, 2, 1)

    onsite = np.diag(np.r_[cation_levels, anion_levels])
    hopping = np.array([block(i, b) for i, b in enumerate(bonds)])
    phases = np.exp(1j * k @ bonds.T)
    E, U = np.linalg.eigh(assemble(phases, hopping) + onsite)
    U_dagger = U.conj().transpose(0, 2, 1)
    E_gamma = np.linalg.eigvalsh(assemble(np.ones((1, 4)), hopping) + onsite)[0]
    gap = min(E[:, 4].min(), E_gamma[4]) - max(E[:, 3].max(), E_gamma[3])
    denominator = E[:, :4, None] - E[:, None, 4:]
    positions, perturbations = [], []
    for axis in np.eye(3):
        dH_dk = assemble(1j * phases * (bonds @ axis), hopping)
        element = (U_dagger @ dH_dk @ U)[:, :4, 4:]
        positions.append(-1j * element / denominator)
        slope = np.array([(block(i, b - step * axis) - block(i, b + step * axis))
                          / (2 * step) for i, b in enumerate(bonds)])
        element = (U_dagger @ assemble(phases, slope) @ U)[:, :4, 4:]
        perturbations.append(element.conj() / denominator)
    shift = np.array([[4 * np.sum((x * h).real) / len(k)
                       for h in perturbations] for x in positions])
    population = 2 * np.sum(np.abs(U[:, :4, :4]) ** 2) / len(k)
    static = 4 - dZ - population
    return static * np.eye(3) - shift, static, gap


COMPOUNDS = [("Al", "P", 1), ("Al", "As", 1), ("Ga", "P", 1),
             ("Ga", "As", 1), ("Zn", "S", 2), ("Zn", "Se", 2)]
rows = []
largest_crystal_error = 0.0
largest_mesh_change = 0.0
for cation, anion, dZ in COMPOUNDS:
    e_c, e_a = hybrid_energy(cation), hybrid_energy(anion)
    V3 = (e_c - e_a) / 2
    p = V3 / np.hypot(V2, V3)
    tensor = crystal_charge(bond_only, [e_c] * 4, [e_a] * 4, dZ, 4)[0]
    deviation = np.abs(tensor - transverse_charge(p, dZ) * np.eye(3)).max()
    largest_crystal_error = max(largest_crystal_error, deviation)
    orbitals_c = [LEVELS[cation][0]] + [LEVELS[cation][1]] * 3
    orbitals_a = [LEVELS[anion][0]] + [LEVELS[anion][1]] * 3
    coarse = crystal_charge(slater_koster, orbitals_c, orbitals_a, dZ, 12)[0]
    full, full_static, gap = crystal_charge(
        slater_koster, orbitals_c, orbitals_a, dZ, 16)
    assert gap > 0, "the full model must be insulating"
    full_charge = np.trace(full) / 3
    assert np.abs(full - full_charge * np.eye(3)).max() < 0.02
    largest_mesh_change = max(largest_mesh_change, np.abs(full - coarse).max())
    rows.append((cation + anion, dZ, V3, p, full_static, full_charge, gap))
assert largest_crystal_error < 1e-6
assert largest_mesh_change < 0.02

# ---------- ceiling and inversion of the formula ----------
peak = minimize_scalar(lambda p: -transverse_charge(p, 1),
                       bounds=(0, 1), method="bounded",
                       options={"xatol": 1e-10}).x
assert abs(peak - np.sqrt(5 / 6)) < 1e-6
ROUGH_MEASURED = 2.0


def required_polarities(charge, dZ):
    roots = np.roots([-8 / 3, 0, 20 / 3, -dZ - charge])
    return sorted(x.real for x in roots
                  if abs(x.imag) < 1e-9 and 0 <= x.real <= 1 + 1e-9)


# ---------- output ----------
print(f"bond length, rounded input: {BOND_LENGTH:.1f} angstrom")
print("hopping coefficients ss, sp, pp-sigma, pp-pi:",
      *(f"{value:.2f}" for value in ETA.values()))
print(f"hbar^2/m: {HBAR2_OVER_M:.4f} eV angstrom^2")
print(f"V2 coefficient: {V2 * BOND_LENGTH**2 / HBAR2_OVER_M:.3f}")
print(f"V2: {V2:.3f} eV")
print("LDA atom: s level, p level, hybrid energy (eV)")
for symbol, (level_s, level_p) in LEVELS.items():
    print(f"  {symbol:2s} {level_s:8.3f} {level_p:8.3f} "
          f"{hybrid_energy(symbol):8.3f}")
print("bond-orbital: V3 (eV), polarity, static, transfer, total (e)")
for name, dZ, V3, p, *_ in rows:
    print(f"  {name:4s} {V3:6.3f} {p:6.3f} {static_charge(p, dZ):6.3f} "
          f"{transfer_charge(p):6.3f} {transverse_charge(p, dZ):6.3f}")
print("full sp3 crystal: static (e), transverse (e), gap (eV)")
for name, dZ, V3, p, full_static, full_charge, gap in rows:
    print(f"  {name:4s} {full_static:6.3f} {full_charge:6.3f} {gap:6.3f}")
for dZ, family in ((1, "III-V"), (2, "II-VI")):
    mean = np.mean([transverse_charge(row[3], dZ)
                    for row in rows if row[1] == dZ])
    print(f"{family} mean bond-orbital charge: {mean:.3f} e")
    print(f"{family} ceiling: {transverse_charge(peak, dZ):.3f} e")
    roots = required_polarities(ROUGH_MEASURED, dZ)
    print(f"{family} polarity needed for rough charge:",
          *(f"{root:.3f}" for root in roots))
print(f"rough measured size, input: {ROUGH_MEASURED:.0f} e")
print(f"polarity at ceiling: {peak:.4f}")
gaas = next(row for row in rows if row[0] == "GaAs")
small_move = np.array([0, 0, 0.01])
print("GaAs, cation moved 0.01 angstrom along z:")
print("  bond, length change (angstrom), polarity change")
for i, n in enumerate(DIRECTIONS):
    length = np.linalg.norm(BOND_LENGTH * n - small_move)
    new_p = 2 * anion_weight(gaas[2], covalent_energy(length)) - 1
    print(f"  {i + 1} {length - BOND_LENGTH:9.5f} {new_p - gaas[3]:9.5f}")
for name in ("GaAs", "ZnSe"):
    row = next(item for item in rows if item[0] == name)
    p_long = row[2] / np.hypot(row[2], covalent_energy(2.5))
    print(f"{name} total charge at 2.5 angstrom: "
          f"{transverse_charge(p_long, row[1]):.3f} e")
print(f"largest four-bond test error: {largest_bond_error:.1e} e")
print(f"largest k-space bond test error: {largest_crystal_error:.1e} e")
print(f"largest full-crystal mesh change: {largest_mesh_change:.1e} e")
print("done: every assertion held")
```

Printed output:

```
bond length, rounded input: 2.4 angstrom
hopping coefficients ss, sp, pp-sigma, pp-pi: -1.32 1.42 2.22 -0.63
hbar^2/m: 7.6200 eV angstrom^2
V2 coefficient: 3.225
V2: 4.266 eV
LDA atom: s level, p level, hybrid energy (eV)
  Al   -7.806   -2.790   -4.044
  P   -13.942   -5.607   -7.691
  S   -17.168   -7.120   -9.632
  Zn   -6.061   -1.274   -2.471
  Ga   -8.926   -2.766   -4.306
  As  -14.249   -5.374   -7.593
  Se  -16.904   -6.688   -9.242
bond-orbital: V3 (eV), polarity, static, transfer, total (e)
  AlP   1.823  0.393  0.572  0.886  1.458
  AlAs  1.774  0.384  0.536  0.873  1.409
  GaP   1.693  0.369  0.475  0.850  1.325
  GaAs  1.644  0.360  0.438  0.835  1.273
  ZnS   3.581  0.643  0.572  1.006  1.577
  ZnSe  3.386  0.622  0.487  1.017  1.504
full sp3 crystal: static (e), transverse (e), gap (eV)
  AlP   0.272  1.442  2.834
  AlAs  0.204  1.314  2.641
  GaP   0.163  1.370  2.315
  GaAs  0.097  1.243  2.095
  ZnS   0.243  1.589  4.600
  ZnSe  0.135  1.492  4.289
III-V mean bond-orbital charge: 1.366 e
III-V ceiling: 3.057 e
III-V polarity needed for rough charge: 0.500
II-VI mean bond-orbital charge: 1.541 e
II-VI ceiling: 2.057 e
II-VI polarity needed for rough charge: 0.823 1.000
rough measured size, input: 2 e
polarity at ceiling: 0.9129
GaAs, cation moved 0.01 angstrom along z:
  bond, length change (angstrom), polarity change
  1  -0.00576  -0.00150
  2   0.00579   0.00151
  3   0.00579   0.00151
  4  -0.00576  -0.00150
GaAs total charge at 2.5 angstrom: 1.418 e
ZnSe total charge at 2.5 angstrom: 1.609 e
largest four-bond test error: 8.0e-10 e
largest k-space bond test error: 1.2e-09 e
largest full-crystal mesh change: 3.1e-05 e
done: every assertion held
```
